# Setting the valence offset in a GaAs/AlAs tight-binding superlattice: verification in Python

```python
"""Result under test: a rigid shift of all AlAs on-site energies imposes a chosen
valence offset in a GaAs/AlAs (001) superlattice, with interface As on-site
energies averaged AFTER the shift; thick layers recover the aligned bulk edges.
Model: spinless nearest-neighbour sp3s*, orbitals s, px, py, pz, s*.
a = anion (As), c = cation; hoppings V carry the usual factor of four.
Energies in eV, wave vectors in 2 pi/a, one bilayer has height a/2.
theta = Bloch phase per bilayer; n = bilayers in each of the two layers.
Parameters are rounded, rough values in the regime of GaAs and AlAs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

NAMES = ["E_s,a", "E_p,a", "E_s*,a", "E_s,c", "E_p,c", "E_s*,c", "V_ss",
         "V_xx", "V_xy", "V_sa,pc", "V_pa,sc", "V_s*a,pc", "V_pa,s*c"]
GAAS_VALUES = [-8.35, 1.05, 8.60, -2.65, 3.65, 6.75, -6.45,
               1.95, 5.10, 4.50, 5.80, 4.85, 4.80]
ALAS_VALUES = [-7.55, 1.00, 7.50, -1.15, 3.60, 6.75, -6.65,
               1.90, 4.30, 5.10, 5.50, 4.50, 5.00]
BONDS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])
LATTICE_NM = 0.565
OFFSET = 0.5
MIDGAP = 0.8


def material(values, shift=0.0):
    v = np.array(values, float)
    v[:6] += shift
    hops = []
    for d in BONDS:
        b = np.zeros((5, 5))
        b[1:4, 1:4] = v[8] * np.outer(d, d)
        b[[1, 2, 3], [1, 2, 3]] = v[7]
        b[0, 0] = v[6]
        b[0, 1:4] = v[9] * d
        b[1:4, 0] = -v[10] * d
        b[4, 1:4] = v[11] * d
        b[1:4, 4] = -v[12] * d
        hops.append(b / 4)
    return {"v": v, "anion": v[[0, 1, 1, 1, 2]],
            "cation": v[[3, 4, 4, 4, 5]], "hops": hops}


def hamiltonian(layers, k, interface_extra=0.0):
    """Cation i lies above anion i; each cation owns its bonds."""
    count = len(layers)
    h = np.zeros((10 * count, 10 * count), complex)
    phases = np.exp(0.5j * np.pi * (BONDS @ np.array(k, float)))
    for i, above in enumerate(layers):
        below = layers[i - 1]
        a = 10 * i
        onsite = (above["anion"] + below["anion"]) / 2
        if above is not below:
            onsite = onsite + interface_extra
        h[range(a, a + 5), range(a, a + 5)] = onsite
        h[range(a + 5, a + 10), range(a + 5, a + 10)] = above["cation"]
        for b, d in enumerate(BONDS):
            j = i if d[2] > 0 else (i - 1) % count
            c = 10 * j + 5
            block = layers[j]["hops"][b] * phases[b]
            h[a:a + 5, c:c + 5] += block
            h[c:c + 5, a:a + 5] += block.conj().T
    return h


def levels(h):
    if np.max(np.abs(h.imag)) < 1e-12:
        h = h.real
    return np.linalg.eigvalsh(h)


def bulk(mat, k):
    return levels(hamiltonian([mat], k))


def gamma_edges(mat):
    v = mat["v"]
    valence = (v[1] + v[4]) / 2 - np.hypot((v[1] - v[4]) / 2, v[7])
    conduction = (v[0] + v[3]) / 2 + np.hypot((v[0] - v[3]) / 2, v[6])
    return valence, conduction


def x_level(mat):
    v = mat["v"]
    return np.linalg.eigvalsh([[v[0], 0, v[9]], [0, v[2], v[11]],
                               [v[9], v[11], v[4]]])[1]


def gap_levels(h):
    e = levels(h)
    return e[e < MIDGAP].max(), e[e > MIDGAP].min()


def p_chain(h):
    """Closed block of the (px+py)/sqrt2 orbitals at zero in-plane k."""
    atoms = h.shape[0] // 5
    u = np.zeros((5 * atoms, atoms))
    for atom in range(atoms):
        u[5 * atom + 1:5 * atom + 3, atom] = np.sqrt(0.5)
    hu = h.real @ u
    block = u.T @ hu
    assert np.max(np.abs(hu - u @ block)) < 1e-12
    return block


gaas = material(GAAS_VALUES)
alas_raw = material(ALAS_VALUES)
ev, ec = gamma_edges(gaas)
ev_raw = gamma_edges(alas_raw)[0]


def shift_for(offset):
    return ev - offset - ev_raw


shift = shift_for(OFFSET)
alas = material(ALAS_VALUES, shift)
ev_al, ec_al = gamma_edges(alas)

# Bulk closed forms against diagonalization, and the flat X-W line.
for mat in (gaas, alas):
    e0 = bulk(mat, (0, 0, 0))
    assert np.allclose([e0[3], e0[4]], gamma_edges(mat), atol=1e-10)
    for kz in (0, 0.2, 0.5):
        assert abs(bulk(mat, (1, 0, kz))[4] - x_level(mat)) < 1e-10

# A uniform supercell must return folded bulk bands at a general wave vector.
folded = np.sort(np.concatenate(
    [bulk(alas, (0.3, 0.1, 0.5 * j)) for j in range(4)]))
assert np.allclose(levels(hamiltonian([alas] * 4, (0.3, 0.1, 0))), folded,
                   atol=1e-9)

# Bulk conduction minima: fine Gamma-X line and whole-zone mesh.
line = np.linspace(0.5, 1, 501)
line_energy = np.array([bulk(alas, (q, 0, 0))[4] for q in line])
q_min, al_min = line[line_energy.argmin()], line_energy.min()
recip = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
mesh = [np.array(ijk) @ recip / 10 for ijk in np.ndindex(10, 10, 10)]
mesh_ga = min(bulk(gaas, k)[4] for k in mesh)
mesh_al = min(bulk(alas, k)[4] for k in mesh)
assert abs(mesh_ga - ec) < 1e-9
assert mesh_al > al_min - 1e-4

# GaAs edges extrapolated from superlattices, without using the bulk edge.
sizes = (20, 40, 60)
confined = np.array([gap_levels(hamiltonian([gaas] * n + [alas] * n,
                                            (0, 0, 0))) for n in sizes])


def extrapolate(e):
    def inverse_squares(d):
        return 1 / (np.array(sizes) + d) ** 2

    def mismatch(d):
        x = inverse_squares(d)
        return (x[0] - x[1]) / (x[1] - x[2]) - (e[0] - e[1]) / (e[1] - e[2])
    x = inverse_squares(brentq(mismatch, -10, 40))
    return e[2] - (e[1] - e[2]) / (x[1] - x[2]) * x[2]


limit_v, limit_c = extrapolate(confined[:, 0]), extrapolate(confined[:, 1])
# 2 meV allows for inverse-fourth-power terms omitted in the extrapolation.
assert abs(limit_v - ev) < 2e-3 and abs(limit_c - ec) < 2e-3

# Quantization: pi/theta grows by one for each added bilayer.
v = gaas["v"]
mean_p = (v[1] + v[4]) / 2
radius = np.hypot((v[1] - v[4]) / 2, v[7])
t1t2 = (v[7] ** 2 - v[8] ** 2) / 4
theta_v = np.arccos(1 + ((confined[:, 0] - mean_p) ** 2 - radius ** 2)
                    / (2 * t1t2))
theta_c = np.array([np.pi * brentq(lambda k: bulk(gaas, (0, 0, k))[4] - e,
                                   1e-6, 0.25) for e in confined[:, 1]])
width_v, width_c = np.pi / theta_v, np.pi / theta_c
slope_v = (width_v[2] - width_v[1]) / 20
slope_c = (width_c[2] - width_c[1]) / 20
# 2 percent allows for the weak energy dependence of barrier penetration.
assert abs(slope_v - 1) < 0.02 and abs(slope_c - 1) < 0.02
curve_v = (v[8] ** 2 - v[7] ** 2) / (8 * radius)
small = 0.005
curve_v_num = (ev - bulk(gaas, (0, 0, small))[3]) / (np.pi * small) ** 2
curve_c = (bulk(gaas, (0, 0, small))[4] - ec) / (np.pi * small) ** 2
assert abs(curve_v_num / curve_v - 1) < 1e-3


# AlAs valence edge from superlattice wave functions, for two offsets.
def read_alas_edge(offset, n=40):
    barrier = material(ALAS_VALUES, shift_for(offset))
    energy, vectors = np.linalg.eigh(
        p_chain(hamiltonian([gaas] * n + [barrier] * n, (0, 0, 0))))
    points = []
    for e, vector in zip(energy, vectors.T):
        if abs(e - ev + offset) < 0.3:
            psi = vector[::2]
            j = n + 1 + np.abs(psi[n + 1:]).argmax()
            cosine = (psi[(j + 1) % (2 * n)] + psi[j - 1]) / (2 * psi[j])
            points.append((e, cosine - 1))
    e, y = np.array(points).T
    assert y.min() < 0 < y.max()
    return np.roots(np.polyfit(e, y, 2)).real.min()


read_offsets = {d: ev - read_alas_edge(d) for d in (0.3, OFFSET)}
for imposed, found in read_offsets.items():
    assert abs(found - imposed) < 1e-6

# AlAs conduction levels at the X valley and at the Gamma-X line minimum.
x_errors = []
for n in (4, 10):
    found = gap_levels(hamiltonian([gaas] * n + [alas] * n, (1, 0, 0)))[1]
    x_errors.append(abs(found - x_level(alas)))
assert max(x_errors) < 1e-9
valley = [gap_levels(hamiltonian([gaas] * n + [alas] * n,
                                 (q_min, 0, 0)))[1] - al_min for n in (10, 20)]
assert abs(valley[1]) < 0.03
assert abs(valley[1]) <= 0.5 * abs(valley[0]) + 1e-6

# Averaging before the shift changes finite wells, with a vanishing error.
rule_error = []
for n in (20, 40):
    tops = []
    for extra in (0.0, -shift / 2):
        e = np.linalg.eigvalsh(p_chain(hamiltonian(
            [gaas] * n + [alas] * n, (0, 0, 0), extra)))
        tops.append(e[e < MIDGAP].max())
    rule_error.append(tops[1] - tops[0])
rule_ratio = rule_error[0] / rule_error[1]
assert 5 < rule_ratio < 8.5

# Tunnelling between wells: miniband width of the 20+20 superlattice.
edge_k = gap_levels(hamiltonian([gaas] * 20 + [alas] * 20, (0, 0, 1 / 40)))[1]
miniband = abs(edge_k - confined[0, 1])
assert miniband < 1e-3

# Neglected effects, sized from rough inputs for the 40+40 superlattice.
kinetic = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e18
bilayer = LATTICE_NM / 2
length = 40 * bilayer
mass_v = kinetic / (curve_v * bilayer ** 2)
mass_c = kinetic / (curve_c * bilayer ** 2)
so_ga, so_al = 0.34, 0.30
strain = 2.0 * 1.9 * 0.0014
thermal = 5e-4 * 300 ** 2 / (300 + 200)
field = const.e * 1e15 / (13 * const.epsilon_0)
bending = field * length * 1e-9
x_confinement = kinetic * np.pi ** 2 / (0.2 * length ** 2)
light_well = kinetic * np.pi ** 2 / (0.067 * (width_c[1] * bilayer) ** 2)

print("Rounded parameters (eV): GaAs, AlAs before shift")
for name, g, al in zip(NAMES, GAAS_VALUES, ALAS_VALUES):
    print(f"  {name:9s} {g:6.2f} {al:6.2f}")
print(f"Lattice constant, rough: {LATTICE_NM:.3f} nm")
print(f"Raw valence edges GaAs, AlAs: {ev:.4f}, {ev_raw:.4f} eV")
print(f"Imposed offset: {OFFSET:.3f} eV; AlAs shift S: {shift:.4f} eV")
print("Energies below are measured from the GaAs valence edge")
print(f"Bulk GaAs Gamma conduction: {ec-ev:.4f} eV")
print(f"Bulk GaAs X conduction: {x_level(gaas)-ev:.4f} eV")
print(f"Bulk AlAs valence: {ev_al-ev:.4f} eV")
print(f"Bulk AlAs Gamma conduction: {ec_al-ev:.4f} eV")
print(f"Bulk AlAs X conduction: {x_level(alas)-ev:.4f} eV")
print(f"AlAs Gamma-X minimum: {al_min-ev:.4f} eV at k={q_min:.3f} (2pi/a)")
print(f"Zone-mesh minima GaAs, AlAs: {mesh_ga-ev:.4f}, {mesh_al-ev:.4f} eV")
print(f"Conduction offset, AlAs minus GaAs: {al_min-ec:.4f} eV")
for n, pair in zip(sizes, confined):
    print(f"n={n}, {n*bilayer:.2f} nm: valence {pair[0]-ev:.5f}, "
          f"conduction {pair[1]-ev:.5f} eV")
print(f"Extrapolated GaAs edges: {limit_v-ev:.5f}, {limit_c-ev:.5f} eV")
change = 1000 * (confined[2] - confined[1])
print(f"Shift n=40 to 60: valence {change[0]:.3f}, "
      f"conduction {change[1]:.3f} meV")
print(f"Width per added bilayer, v and c: {slope_v:.4f}, {slope_c:.4f}")
for imposed, found in read_offsets.items():
    print(f"Offset imposed {imposed:.3f}, read from waves {found:.6f} eV")
print(f"AlAs X level, largest superlattice error: {max(x_errors):.1e} eV")
print(f"AlAs minimum, excess at n=10, 20: {1000*valley[0]:.3f}, "
      f"{1000*valley[1]:.3f} meV")
print(f"Average-before-shift As error: {-shift/2:.4f} eV")
print(f"Resulting valence error n=20, 40: {1000*rule_error[0]:.4f}, "
      f"{1000*rule_error[1]:.4f} meV; ratio {rule_ratio:.2f}")
print(f"Conduction miniband width n=20: {1000*miniband:.2e} meV")
print(f"Model GaAs masses, valence and Gamma: {mass_v:.3f}, {mass_c:.3f} m_e")
print("Neglected effects and model errors (rough inputs), n=40")
print(f"  Spin-orbit splittings GaAs, AlAs: {so_ga:.2f}, {so_al:.2f} eV")
print(f"  To first order, GaAs valence rise: {1000*so_ga/3:.0f} meV; "
      f"offset change: {1000*(so_ga-so_al)/3:.0f} meV")
print(f"  Heavy-hole shear-strain shift (0.14% mismatch, b=2 eV, factor 1.9): {1000*strain:.1f} meV")
print(f"  Gap reduction, 0 to 300 K: {1000*thermal:.0f} meV")
print(f"  Sheet charge 1e11 e/cm2, eps_r=13: {field*1e-5:.1f} kV/cm, "
      f"{1000*bending:.1f} meV per layer")
print(f"  X confinement with transverse mass 0.2 m_e: "
      f"{1000*x_confinement:.1f} meV")
print(f"  Gamma confinement, model: {1000*(confined[1,1]-ec):.1f} meV; "
      f"mass 0.067 m_e, same width: {1000*light_well:.1f} meV")
print("PASS")
```

Output:

```
Rounded parameters (eV): GaAs, AlAs before shift
  E_s,a      -8.35  -7.55
  E_p,a       1.05   1.00
  E_s*,a      8.60   7.50
  E_s,c      -2.65  -1.15
  E_p,c       3.65   3.60
  E_s*,c      6.75   6.75
  V_ss       -6.45  -6.65
  V_xx        1.95   1.90
  V_xy        5.10   4.30
  V_sa,pc     4.50   5.10
  V_pa,sc     5.80   5.50
  V_s*a,pc    4.85   4.50
  V_pa,s*c    4.80   5.00
Lattice constant, rough: 0.565 nm
Raw valence edges GaAs, AlAs: 0.0064, -0.0022 eV
Imposed offset: 0.500 eV; AlAs shift S: -0.4914 eV
Energies below are measured from the GaAs valence edge
Bulk GaAs Gamma conduction: 1.5452 eV
Bulk GaAs X conduction: 2.0182 eV
Bulk AlAs valence: -0.5000 eV
Bulk AlAs Gamma conduction: 2.5320 eV
Bulk AlAs X conduction: 1.8251 eV
AlAs Gamma-X minimum: 1.7955 eV at k=0.841 (2pi/a)
Zone-mesh minima GaAs, AlAs: 1.5452, 1.8012 eV
Conduction offset, AlAs minus GaAs: 0.2503 eV
n=20, 5.65 nm: valence -0.02154, conduction 1.60600 eV
n=40, 11.30 nm: valence -0.00625, conduction 1.56458 eV
n=60, 16.95 nm: valence -0.00292, conduction 1.55458 eV
Extrapolated GaAs edges: 0.00001, 1.54512 eV
Shift n=40 to 60: valence 3.325, conduction -10.005 meV
Width per added bilayer, v and c: 0.9999, 1.0012
Offset imposed 0.300, read from waves 0.300000 eV
Offset imposed 0.500, read from waves 0.500000 eV
AlAs X level, largest superlattice error: 5.6e-15 eV
AlAs minimum, excess at n=10, 20: 8.207, 2.342 meV
Average-before-shift As error: 0.2457 eV
Resulting valence error n=20, 40: 1.9267, 0.3133 meV; ratio 6.15
Conduction miniband width n=20: 2.35e-03 meV
Model GaAs masses, valence and Gamma: 0.403, 0.118 m_e
Neglected effects and model errors (rough inputs), n=40
  Spin-orbit splittings GaAs, AlAs: 0.34, 0.30 eV
  To first order, GaAs valence rise: 113 meV; offset change: 13 meV
  Heavy-hole shear-strain shift (0.14% mismatch, b=2 eV, factor 1.9): 5.3 meV
  Gap reduction, 0 to 300 K: 90 meV
  Sheet charge 1e11 e/cm2, eps_r=13: 13.9 kV/cm, 15.7 meV per layer
  X confinement with transverse mass 0.2 m_e: 14.7 meV
  Gamma confinement, model: 19.4 meV; mass 0.067 m_e, same width: 34.7 meV
PASS
```
